# Two different MIM capacitors in series: when does the quadratic voltage coefficient cancel?

I have two separate metal–insulator–metal capacitors with different dielectrics, wired in series. Each one follows

$$C_i(V_i)=C_i\,(1+a_iV_i^2),$$

where $V_i$ is the voltage across that capacitor. One coefficient $a_i$ is positive and the other is negative. What is the quadratic coefficient of the pair with respect to the total voltage, and how do I size the capacitors so that it vanishes? My first guess was to weight each $a_i$ with the share of the voltage that its capacitor takes. Is that right?

---

## Answer

The weight is the **cube** of the voltage share. With $C(V)=C_0(1+aV^2+\dots)$ for the pair,

$$\boxed{a=\frac{a_1C_2^3+a_2C_1^3}{(C_1+C_2)^3}},\qquad a=0\iff \frac{a_1}{a_2}=-\left(\frac{C_1}{C_2}\right)^3 .$$

The derivation uses the charge as the variable, because the charge is what the two capacitors have in common.

### Premises and conventions

1. $C_i(V_i)$ is the differential capacitance $dQ_i/dV_i$, and $Q_i=0$ at $V_i=0$. A plain $C_i$ without an argument is the value at zero voltage.
2. The charge of each capacitor is a single-valued function of its instantaneous voltage. There is no delay, and no current leaks through the dielectrics.
3. The node between the capacitors carries no net charge.
4. Both voltages are counted in the same direction along the chain, so $V=V_1+V_2$. Wiring resistance and parasitic capacitance to the substrate are left out of the model.
5. Where $a_i<0$, the voltage obeys $|V_i|<1/\sqrt{|a_i|}$. Then $C_i(V_i)>0$, and the charge rises monotonically with the voltage.

### Step 1: charge of one capacitor

Integrating the differential capacitance from zero gives

$$Q_i=\int_0^{V_i}C_i(1+a_iu^2)\,du=C_i\left(V_i+\frac{a_i}{3}V_i^3\right).$$

### Step 2: the common charge

The middle node consists of the lower plate of capacitor 1, with charge $-Q_1$, and the upper plate of capacitor 2, with charge $+Q_2$. By premise 3 their sum is zero, so

$$Q_1=Q_2=Q .$$

This $Q$ is also the charge that the outer terminal has delivered. The differential capacitance of the pair is therefore $C=dQ/dV$.

### Step 3: voltage as a function of charge

Set $y=Q/C_i$. The relation of step 1 becomes

$$V_i+\frac{a_i}{3}V_i^3=y .$$

The left side is an odd polynomial in $V_i$ with slope 1 at the origin. Its inverse near the origin is therefore analytic and odd:

$$V_i=y+\beta y^3+\gamma y^5+O(y^7),\qquad V_i^3=y^3+3\beta y^5+O(y^7).$$

Inserting both expansions gives

$$y+\left(\beta+\frac{a_i}{3}\right)y^3+\left(\gamma+a_i\beta\right)y^5+O(y^7)=y .$$

Each bracket must vanish, so $\beta=-a_i/3$ and $\gamma=-a_i\beta=a_i^2/3$. Hence

$$V_i=\frac{Q}{C_i}-\frac{a_i}{3}\frac{Q^3}{C_i^3}+\frac{a_i^2}{3}\frac{Q^5}{C_i^5}+O(Q^7).$$

### Step 4: add the voltages

Define

$$\frac1{C_0}=\frac1{C_1}+\frac1{C_2},\qquad S_3=\frac{a_1}{C_1^3}+\frac{a_2}{C_2^3},\qquad S_5=\frac{a_1^2}{C_1^5}+\frac{a_2^2}{C_2^5}.$$

The total voltage is then

$$V=\frac{Q}{C_0}-\frac{S_3}{3}Q^3+\frac{S_5}{3}Q^5+O(Q^7).$$

Its derivative is the reciprocal capacitance of the pair:

$$\frac1C=\frac{dV}{dQ}=\frac1{C_0}-S_3Q^2+\frac53S_5Q^4+O(Q^6).$$

### Step 5: return to the total voltage

To lowest order $Q=C_0V+O(V^3)$, so $Q^2=C_0^2V^2+O(V^4)$. Therefore

$$C=\frac{C_0}{1-C_0^3S_3V^2+O(V^4)}=C_0\left[1+C_0^3S_3V^2+O(V^4)\right].$$

The quadratic coefficient is $a=C_0^3S_3$. With the shares

$$p_1=\frac{C_0}{C_1}=\frac{C_2}{C_1+C_2},\qquad p_2=\frac{C_0}{C_2}=\frac{C_1}{C_1+C_2},\qquad p_1+p_2=1,$$

it reads

$$a=a_1p_1^3+a_2p_2^3=\frac{a_1C_2^3+a_2C_1^3}{(C_1+C_2)^3}.$$

### Why the share enters three times

To lowest order $V_i=Q/C_i=p_iV$, so $p_i$ is the voltage share in your guess. Capacitor $i$ changes by the relative amount $a_iV_i^2=a_ip_i^2V^2$, which supplies two factors.

The third factor comes from the series connection. From $1/C=1/C_1+1/C_2$ it follows that, for small changes of the two capacitances,

$$\frac{dC}{C}=\frac{C}{C_1}\frac{dC_1}{C_1}+\frac{C}{C_2}\frac{dC_2}{C_2}.$$

At zero voltage the prefactors are $p_1$ and $p_2$. A relative change of one capacitor thus reaches the terminals multiplied by its share, and the product is $a_ip_i^3V^2$.

### Step 6: the cancellation condition

The denominator $(C_1+C_2)^3$ is positive, so for nonzero $a_1$ and $a_2$

$$a=0\iff a_1C_2^3=-a_2C_1^3\iff\frac{a_1}{a_2}=-\left(\frac{C_1}{C_2}\right)^3 .$$

The right side is negative, so the coefficients must have opposite signs. When they do, one positive ratio solves the condition:

$$r\equiv\frac{C_1}{C_2}=\left(-\frac{a_1}{a_2}\right)^{1/3}.$$

If the magnitudes differ, the capacitor with the larger $|a_i|$ needs the larger capacitance, which gives it the smaller share of the voltage.

For a prescribed total $C_0$, the definitions $C_0=C_1C_2/(C_1+C_2)$ and $C_1=rC_2$ give

$$C_1=C_0(1+r),\qquad C_2=C_0\left(1+\frac1r\right).$$

Now take each capacitor to be laterally uniform, with edge fields left out. Its charge is then its area $A_i$ times a function of $V_i$ that does not contain the area. Consequently $C_i=c_iA_i$, with $c_i$ the capacitance per area, and $a_i$ is independent of $A_i$. Two separate capacitors can have different areas, so the condition can be met by layout with both dielectric thicknesses fixed:

$$\frac{A_1}{A_2}=r\,\frac{c_2}{c_1}.$$

### What remains after cancellation

At $S_3=0$ the charge is $Q=C_0V+O(V^5)$, and the reciprocal capacitance of step 4 gives

$$C=C_0\left[1+bV^4+O(V^6)\right],\qquad b=-\frac53C_0^5S_5=-\frac53\left(a_1^2p_1^5+a_2^2p_2^5\right).$$

The cancellation condition $a_1p_1^3=-a_2p_2^3$ simplifies the two terms:

$$a_1^2p_1^5=(a_1p_1^2)(a_1p_1^3)=-a_1a_2\,p_1^2p_2^3,$$

$$a_2^2p_2^5=(a_2p_2^2)(a_2p_2^3)=-a_1a_2\,p_1^3p_2^2 .$$

Their sum is $-a_1a_2p_1^2p_2^2(p_1+p_2)=-a_1a_2p_1^2p_2^2$, so

$$b=\frac53\,a_1a_2\,p_1^2p_2^2<0 .$$

This value belongs to capacitors that follow the stated quadratic law without a quartic term of their own.

### Effect of an error in the capacitance ratio

Dividing the numerator and denominator of $a$ by $C_2^3$ gives, for an arbitrary ratio $\rho=C_1/C_2$,

$$a(\rho)=\frac{a_1+a_2\rho^3}{(1+\rho)^3}.$$

Let the actual ratio be $\rho=r(1+\delta)$. The numerator vanishes at $\rho=r$, so its own first-order change, $3a_2r^3\delta=-3a_1\delta$, determines the result:

$$a=-\frac{3a_1\delta}{(1+r)^3}+O(\delta^2)=-3a_1p_1^3\,\delta+O(\delta^2).$$

### Effect of charge on the middle node

Suppose premise 3 is dropped and the node holds a fixed charge $q$. Then $Q_1=Q$ and $Q_2=Q+q$. To second order in the charges, the reciprocal capacitance is

$$\frac1C=\frac1{C_0}-\frac{a_1}{C_1^3}Q^2-\frac{a_2}{C_2^3}(Q+q)^2 .$$

With the cancellation condition $a_2/C_2^3=-a_1/C_1^3$ this becomes

$$\frac1C=\frac1{C_0}+\frac{a_1}{C_1^3}\left(2Qq+q^2\right).$$

The terms in $Q^2$ still cancel, but a term linear in $Q$ has appeared. To lowest order $V=Q/C_1+(Q+q)/C_2$, so $Q=C_0(V-q/C_2)$. To second order in $V$ and $q$ together, the part of $C/C_0$ that is linear in $V$ is therefore

$$-\frac{2a_1C_0^2q}{C_1^3}\,V=-2a_1p_1^2\,\frac{q}{C_1}\,V .$$

A charged node thus destroys the even symmetry of the cancelled pair in $V$.

### If your coefficients refer to $Q/V$

Let the coefficients be defined through the static capacitance instead, $Q_i=C_iV_i(1+\alpha_iV_i^2)$. Differentiation gives $dQ_i/dV_i=C_i(1+3\alpha_iV_i^2)$, so $a_i=3\alpha_i$. The same relation, $a=3\alpha$, holds for the leading coefficient of the pair. Dividing the result for $a$ by 3 yields

$$\alpha=\alpha_1p_1^3+\alpha_2p_2^3 .$$

The formula and the cancellation ratio are the same in both conventions, provided that one convention is used for both capacitors.

### Numerical illustration

Take a model pair with a required total capacitance $C_0$ of 1 pF and a total voltage of 5 V. All dielectric parameters are assumed, and the results belong to this model pair. One part per million is written ppm.

| Quantity | Capacitor 1 | Capacitor 2 |
|---|---:|---:|
| assumed $a_i$ (ppm/V²) | 400 | −100 |
| assumed $c_i$ (fF/µm²) | 4 | 2 |
| required $C_i$ (pF) | 2.587 | 1.630 |
| required area $A_i$ (µm²) | 646.9 | 815.0 |
| voltage share $p_i$ | 0.3865 | 0.6135 |

The last three rows follow from the ratio $r=(-a_1/a_2)^{1/3}$, which equals 1.587.

**Equal capacitors.** Two equal capacitors with the same total capacitance have $p_1=p_2=1/2$ and hence $a=(a_1+a_2)/8$, which is 37.5 ppm/V². At the stated voltage this quadratic term changes the capacitance by 938 ppm.

**Cancelling ratio.** The quadratic term is zero, and the quartic term $bV^4$ gives a change of −2.34 ppm. As a check without a series expansion, solve

$$C_1\left(V_1+\frac{a_1}{3}V_1^3\right)=C_2\left(V_2+\frac{a_2}{3}V_2^3\right),\qquad V_1+V_2=V,$$

numerically. The solution is $V_1=$ 1.931 V. Inserting $V_1$ and $V_2$ into $1/C=1/C_1(V_1)+1/C_2(V_2)$ gives a change of −2.34 ppm, which agrees with the quartic term to better than 1 %.

**Ratio error.** For an assumed error $\delta$ of 1 %, the first-order formula gives $a=$ −0.693 ppm/V², or a change of −17.3 ppm at the stated voltage. This is larger in magnitude than the quartic term, so in this model pair a ratio error of that size outweighs the residue of the ideal cancellation.